**Conductance dip of a uniform tunnel-junction array in weak Coulomb blockade**

The program tests $G/G_T=1-u\,g(x)$ with $x=eV/(Nk_BT)$ and $u=(N-1)e^2/(NCk_BT)$, where $V$ is the voltage across all $N$ junctions, $C$ is the capacitance of one junction and $G_T$ is the conductance at large bias. For $N=20$ and $T=1$ K it finds a full width at half depth of 9.374 mV. It asserts the energy released in a tunnel event from the full electrostatic problem of 20 junctions, the tunnel rate by quadrature, and the shape $g$ by numerical differentiation. A two-junction master equation gives 0.3918 for the coefficient of width growth with dip depth, against 0.3921 from the formula; it also tests the law for unequal junctions. The same equation shows that an offset charge of half an electron changes the dip by less than $10^{-8}$ at $u=0.5$, but by 0.142 at $u=5$, for the bias tested. A stochastic simulation of all 20 junctions at $u=0.3$ gives a depth of 4.846 % and a half-depth point $x=2.781$, against 4.850 % and 2.773 from the second-order formulas. For the example, the program also estimates the width change from resistance spread, the electron heating, the ratio $\hbar/(R_TCk_BT)$ that measures lifetime broadening, and the conductance change from the barrier; these estimates are printed, not asserted.

## Check in Python

```python
"""
Conductance dip of a uniform series array of N tunnel junctions in weak
Coulomb blockade.  Result under test:
    G/G_T = 1 - u*g(x),  x = e V/(N kB T),  u = (N-1) e^2/(N C kB T)
    g(x) = [(x/2) coth(x/2) - 1] / [2 sinh(x/2)^2]
    full width at half depth = 2 x_h N kB T/e,  with g(x_h) = g(0)/2
V: voltage over the whole array; C, R: capacitance and resistance of one
junction; G_T = 1/(N R).  Energies in the tests are in units of kB T.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

mp.mp.dps = 40
N = 20
rng = np.random.default_rng(12345)


def rate(a):
    """Dimensionless tunnel rate for released energy a."""
    a = a + 1e-300          # gives the limit 1 at a = 0
    return a / (-np.expm1(-a))


def g(x):
    """Shape of the dip."""
    y = np.asarray(x, dtype=float) / 2
    return (y / np.tanh(y) - 1) / (2 * np.sinh(y) ** 2)


# --- electrostatics: energy released by one tunnel event (e = C = 1) ---
def junction_voltages(island_charge, V):
    K = 2 * np.eye(N - 1) - np.eye(N - 1, k=1) - np.eye(N - 1, k=-1)
    source = np.array(island_charge, dtype=float)
    source[0] += V
    nodes = np.concatenate(([V], np.linalg.solve(K, source), [0.0]))
    return -np.diff(nodes)


charge = rng.integers(-3, 4, N - 1).astype(float)
V_test = 3.7
before = junction_voltages(charge, V_test)
for k in range(N):
    new = charge.copy()
    if k > 0:
        new[k - 1] -= 1
    if k < N - 1:
        new[k] += 1
    after = junction_voltages(new, V_test)
    delivered = after[0] - before[0] + (1 if k == 0 else 0)
    released = V_test * delivered - 0.5 * (np.sum(after**2) - np.sum(before**2))
    assert abs(released - (before[k] - (N - 1) / (2 * N))) < 1e-9
    jump = np.full(N, 1 / N)
    jump[k] -= 1
    assert np.allclose(after - before, jump, atol=1e-10)

# --- golden-rule rate from the overlap of filled and empty states ---
for a in (-4.0, -0.7, 1.3, 5.0):
    overlap = quad(lambda E: expit(-E) * expit(E + a), -60, 60,
                   points=[-a, 0.0], limit=200)[0]
    assert abs(overlap - rate(a)) < 1e-7


# --- shape function against numerical second derivative of the rate ---
def f_mp(x):
    return x / (1 - mp.exp(-x))


def h_mp(x):
    return x / 2 * mp.coth(x / 2)


def g_mp(x):
    return (h_mp(x) - 1) / (2 * mp.sinh(x / 2) ** 2)


for x in (0.3, 1.0, 2.7, 6.0):
    assert abs(mp.diff(f_mp, mp.mpf(x), 2) - float(g(x))) < 1e-10
assert abs(g_mp(mp.mpf("1e-6")) - mp.mpf(1) / 6) < 1e-10

x_half = brentq(lambda x: float(g(x)) - 1 / 12, 1.0, 5.0, xtol=1e-13)


# --- second-order coefficient and relative growth of the width ---
def second(x):
    return mp.diff(lambda t: mp.diff(g_mp, t) * h_mp(t), x)


second_zero = -1 / 30
assert abs(second(mp.mpf("0.001")) - second_zero) < 1e-6
g_slope = float(mp.diff(g_mp, mp.mpf(x_half)))
shift_per_u = 0.5 * (second_zero / 2 - float(second(mp.mpf(x_half)))) / g_slope
kappa = 6 * shift_per_u / x_half


# --- master equation of two junctions, one island ---
def current_two(v, s, r1=0.5, offset=0.0):
    """v = eV/kBT, s = e^2/(C_sum kBT), r1 = R1/(R1+R2), C ~ 1/R."""
    r2 = 1 - r1
    n = np.arange(-100, 101) + offset
    x1, x2 = v * r1 - s * n, v * r2 + s * n
    f1, b1 = rate(x1 - s / 2) / r1, rate(-x1 - s / 2) / r1
    f2, b2 = rate(x2 - s / 2) / r2, rate(-x2 - s / 2) / r2
    up, down = f1 + b2, b1 + f2
    logp = np.concatenate(([0.0], np.cumsum(np.log(up[:-1]) - np.log(down[1:]))))
    p = np.exp(logp - logp.max())
    p /= p.sum()
    return float(np.sum(p * (f1 - b1)))


def dip_two(v, s, r1=0.5, offset=0.0, dv=2e-3):
    return 1 - (current_two(v + dv, s, r1, offset)
                - current_two(v - dv, s, r1, offset)) / (2 * dv)


s_small = 0.02
depth_two = dip_two(0.0, s_small)
x_two = brentq(lambda x: dip_two(2 * x, s_small) - depth_two / 2, 2.0, 3.5)
kappa_two = (x_two / x_half - 1) / (s_small / 6)
assert abs(depth_two / (s_small / 6 - s_small**2 / 60) - 1) < 1e-3
assert abs(kappa_two / kappa - 1) < 0.03      # remainder is of order s_small

for v in (1.0, 3.0, 5.0):                     # unequal junctions, 40 : 60
    law = s_small * (0.4 * g(0.4 * v) + 0.6 * g(0.6 * v))
    assert abs(dip_two(v, s_small, r1=0.4) / law - 1) < 0.02

offset_weak = abs(dip_two(0.5, 0.5) - dip_two(0.5, 0.5, offset=0.5))
offset_strong = abs(dip_two(0.5, 5.0) - dip_two(0.5, 5.0, offset=0.5))
assert offset_weak < 1e-8 and offset_strong > 1e-2

# --- stochastic simulation of the full array of 20 junctions ---
u_sim = 0.3
c_sim = u_sim * N / (N - 1)
bias = np.array([0.2, 2.2, 2.6, 3.0, 3.4])
copies, burn, steps = 200, 1000, 2500
X = np.repeat(bias, copies)[:, None] * np.ones(N)
rows = np.arange(len(X))
weight_sum = np.zeros(len(X))
deficit_sum = np.zeros(len(X))
for step in range(burn + steps):
    forward = rate(X - u_sim / 2)
    backward = rate(-X - u_sim / 2)
    cumulative = np.cumsum(np.concatenate((forward, backward), axis=1), axis=1)
    total = cumulative[:, -1]
    if step >= burn:
        deficit = (X - forward + backward).mean(axis=1)
        weight_sum += 1 / total
        deficit_sum += deficit / total
    pick = (cumulative < (rng.random(len(X)) * total)[:, None]).sum(axis=1)
    pick = np.minimum(pick, 2 * N - 1)
    sign = np.where(pick < N, 1.0, -1.0)
    X += (sign * c_sim / N)[:, None]
    X[rows, pick % N] -= sign * c_sim
deficit = (deficit_sum.reshape(-1, copies).sum(axis=1)
           / weight_sum.reshape(-1, copies).sum(axis=1))
depth_sim = deficit[0] / bias[0]
dips = np.diff(deficit[1:]) / np.diff(bias[1:])
middle = (bias[1:-1] + bias[2:]) / 2
x_sim = float(np.interp(depth_sim / 2, dips[::-1], middle[::-1]))
depth_law = u_sim / 6 - u_sim**2 / 60
x_law = x_half * (1 + kappa * u_sim / 6)
# tolerances cover sampling noise, finite bias steps and third order in u
assert abs(depth_sim / depth_law - 1) < 0.01
assert abs(x_sim / x_law - 1) < 0.012

# --- worked example ---
e, kB, hbar, me = const.e, const.k, const.hbar, const.m_e
T, C, R = 1.0, 20e-15, 50e3
u = (N - 1) * e**2 / (N * C * kB * T)
depth = u / 6
width = 2 * x_half * N * kB * T / e
width_finite = width * (1 + kappa * depth)
assert abs(width * 1e3 - 9.4) < 0.05

# resistance spread: alternating +-10 %, capacitance inversely proportional
r = np.where(np.arange(N) % 2 == 0, 1.1, 0.9) / N


def spread_dip(v):
    return np.sum(r**2 * (1 - r) * g(v * r))


spread_zero = np.sum(r**2 * (1 - r)) / 6
v_spread = brentq(lambda v: spread_dip(v) - spread_zero / 2, 20.0, 100.0)
spread_shift = v_spread / (N * x_half) - 1

lifetime = hbar / (R * C * kB * T)
V_junction = width / (2 * N)
power = V_junction**2 / R
coupling, volume = 2e9, 1e-18       # W m^-3 K^-5 and m^3, rough; copper-like, aluminium couples about 10 times more weakly
T_hot = (T**5 + power / (coupling * volume)) ** 0.2
barrier, thickness = 1.5 * e, 1.5e-9            # rough typical oxide
E_scale = hbar / (thickness * np.sqrt(2 * me / barrier))
barrier_change = (e * V_junction / E_scale) ** 2

print("INPUTS")
print(f"number of junctions N = {N}")
print(f"temperature T = {T:.1f} K")
print(f"junction capacitance C = {C*1e15:.0f} fF")
print(f"junction resistance R_T = {R/1e3:.0f} kOhm")
print(f"resistance quantum h/e^2 = {const.h/e**2/1e3:.2f} kOhm")
print("UNIVERSAL NUMBERS")
print(f"half-depth point x_h = {x_half:.5f}")
print(f"width factor 2 x_h = {2*x_half:.4f}")
print(f"g(1), g(2), g(3) = {g(1.):.5f}, {g(2.):.5f}, {g(3.):.5f}")
print(f"slope g'(x_h) = {g_slope:.5f}")
print(f"width growth coefficient kappa = {kappa:.4f}")
print("EXAMPLE RESULTS")
print(f"thermal energy kB T = {kB*T/e*1e6:.3f} ueV")
print(f"(N-1)e^2/(N C) = {u*kB*T/e*1e6:.3f} ueV")
print(f"charging parameter u = {u:.5f}")
print(f"array conductance G_T = {1e6/(N*R):.3f} uS")
print(f"first-order dip depth u/6 = {100*depth:.3f} %")
print(f"thermal voltage of array N kB T/e = {N*kB*T/e*1e3:.4f} mV")
print(f"full width at half depth = {width*1e3:.4f} mV")
print(f"the same width = {width:.4e} V")
print(f"sensitivity dV/dT = {width/T*1e3:.4f} mV/K")
print(f"junction voltage at half depth = {V_junction*1e3:.4f} mV")
print("NEGLECTED EFFECTS")
print(f"width growth from finite dip = {100*kappa*depth:.3f} %")
print(f"width with this growth = {width_finite*1e3:.4f} mV")
print(f"width change, 10 % resistance spread = {100*spread_shift:.3f} %")
print(f"lifetime broadening hbar/(R C kB T) = {lifetime:.5f}")
print(f"heat per junction at half depth = {power*1e12:.3f} pW")
print(f"rough electron-phonon coupling, copper-like = {coupling:.1e} W/(m^3 K^5)")
print(f"rough island volume = {volume*1e18:.1f} um^3")
print(f"island heating at half depth = {(T_hot-T)*1e3:.4f} mK")
print(f"rough barrier: {barrier/e:.1f} eV high, {thickness*1e9:.1f} nm thick")
print(f"barrier energy scale = {E_scale/e:.3f} eV")
print(f"conductance change, symmetric barrier, upper estimate = {barrier_change:.1e}")
print("TESTS")
print(f"two junctions: kappa from master equation = {kappa_two:.4f}")
print(f"offset-charge effect on dip, u = 0.5: below 1e-8 is {offset_weak < 1e-8}")
print(f"offset-charge effect on dip, u = 5: {offset_strong:.3f}")
print(f"20-junction simulation at u = {u_sim:.1f}")
print(f"depth: simulated {100*depth_sim:.3f} %, formula {100*depth_law:.3f} %")
print(f"half-depth x: simulated {x_sim:.3f}, formula {x_law:.3f}")
print("no test failed")
```

Output:

```
INPUTS
number of junctions N = 20
temperature T = 1.0 K
junction capacitance C = 20 fF
junction resistance R_T = 50 kOhm
resistance quantum h/e^2 = 25.81 kOhm
UNIVERSAL NUMBERS
half-depth point x_h = 2.71958
width factor 2 x_h = 5.4392
g(1), g(2), g(3) = 0.15095, 0.11333, 0.07248
slope g'(x_h) = -0.03993
width growth coefficient kappa = 0.3921
EXAMPLE RESULTS
thermal energy kB T = 86.173 ueV
(N-1)e^2/(N C) = 7.610 ueV
charging parameter u = 0.08831
array conductance G_T = 1.000 uS
first-order dip depth u/6 = 1.472 %
thermal voltage of array N kB T/e = 1.7235 mV
full width at half depth = 9.3742 mV
the same width = 9.3742e-03 V
sensitivity dV/dT = 9.3742 mV/K
junction voltage at half depth = 0.2344 mV
NEGLECTED EFFECTS
width growth from finite dip = 0.577 %
width with this growth = 9.4283 mV
width change, 10 % resistance spread = -1.661 %
lifetime broadening hbar/(R C kB T) = 0.00764
heat per junction at half depth = 1.098 pW
rough electron-phonon coupling, copper-like = 2.0e+09 W/(m^3 K^5)
rough island volume = 1.0 um^3
island heating at half depth = 0.1098 mK
rough barrier: 1.5 eV high, 1.5 nm thick
barrier energy scale = 0.159 eV
conductance change, symmetric barrier, upper estimate = 2.2e-06
TESTS
two junctions: kappa from master equation = 0.3918
offset-charge effect on dip, u = 0.5: below 1e-8 is True
offset-charge effect on dip, u = 5: 0.142
20-junction simulation at u = 0.3
depth: simulated 4.846 %, formula 4.850 %
half-depth x: simulated 2.781, formula 2.773
no test failed
```
